# Dopant diffusion during silicon oxidation as a weighted defect sum: test program

```python
"""
Result under test: oxidation changes the diffusivity of a dilute dopant to
    D/Dstar = f*s + (1-f)*v
s = C_I/C_I*  interstitial supersaturation, v = C_V/C_V*  vacancy ratio,
f = interstitial share of the inert diffusivity Dstar.
With complete recombination v = 1/s, and for s > 1 the dopant is retarded
exactly when f < 1/(1+s).  The dopant moves only as pairs AI and AV.
Material parameters are rough typical values for silicon near 1100 C.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar


def ratio(f, s, v):
    return f * s + (1 - f) * v


# ---- Pair kinetics in model units: species order A, AI, AV ----
pair_diff = np.array([0.0, 1.0, 0.5])
diss_I, diss_V = 1.0, 2.0
D_inert = 1e-5


def capture_rates(f):
    return (f * D_inert * diss_I / pair_diff[1],
            (1 - f) * D_inert * diss_V / pair_diff[2])


def kinetic_matrix(f, s, v):
    a_I, a_V = capture_rates(f)
    return np.array([[-a_I * s - a_V * v, diss_I, diss_V],
                     [a_I * s, -diss_I, 0.0],
                     [a_V * v, 0.0, -diss_V]])


# Variance growth with time-dependent defects, from the moment equations
f_test, duration = 0.3, 1e4


def s_of_t(t):
    return 1 + 4 * np.exp(-3 * t / duration)


def v_of_t(t):
    return s_of_t(t) ** -0.5


def moment_rhs(t, y):
    m = kinetic_matrix(f_test, s_of_t(t), v_of_t(t))
    return np.concatenate((m @ y[:3], m @ y[3:] + 2 * pair_diff * y[:3]))


moments = solve_ivp(moment_rhs, (0, duration), [1, 0, 0, 0, 0, 0],
                    method="Radau", rtol=1e-7, atol=1e-12)
assert moments.success
variance_kinetic = moments.y[3:, -1].sum()
variance_law = 2 * D_inert * quad(
    lambda t: ratio(f_test, s_of_t(t), v_of_t(t)), 0, duration)[0]
# tolerance covers the start-up lag and the small paired fraction
assert abs(variance_kinetic / variance_law - 1) < 2e-3

# Finite wavenumber: slowest decay rate gives D(k); lambda^2 = d/g
wavenumber = 0.5
dispersion_error = 0.0
for s, v in ((1.0, 1.0), (5.0, 0.2), (3.0, 0.8)):
    m = kinetic_matrix(f_test, s, v) - wavenumber**2 * np.diag(pair_diff)
    D_k = -np.linalg.eigvals(m).real.max() / wavenumber**2
    law = D_inert * (
        f_test * s / (1 + wavenumber**2 * pair_diff[1] / diss_I)
        + (1 - f_test) * v / (1 + wavenumber**2 * pair_diff[2] / diss_V))
    dispersion_error = max(dispersion_error, abs(D_k / law - 1))
assert dispersion_error < 1e-3

# Zero-flux state in non-uniform defects: D*C_A is uniform, C_A is not
cells = 120
position = (np.arange(cells) + 0.5) / cells
s_x = 3 + 2 * np.cos(np.pi * position)
v_x = 1 / s_x
laplacian = (np.diag(-2.0 * np.ones(cells))
             + np.diag(np.ones(cells - 1), 1)
             + np.diag(np.ones(cells - 1), -1))
laplacian[0, 0] = laplacian[-1, -1] = -1.0
generator = np.kron(np.diag(pair_diff), laplacian)
for i in range(cells):
    idx = [i, cells + i, 2 * cells + i]
    generator[np.ix_(idx, idx)] += kinetic_matrix(0.5, s_x[i], v_x[i])
generator[-1, :] = 1.0
source = np.zeros(3 * cells)
source[-1] = 1.0
dopant = np.linalg.solve(generator, source)[:cells]
product = dopant * ratio(0.5, s_x, v_x)
product_spread = product.max() / product.min() - 1
dopant_contrast = dopant.max() / dopant.min()
assert product_spread < 5e-3      # residue from finite migration length
assert dopant_contrast > 2

# ---- Injection and recombination in a closed slab, model units ----
n = 40
dx = 1 / n
D_i, D_v, c_i, c_v = 1.0, 0.3, 1.0, 0.7
k_slab, loss_velocity, injection = 200.0, 1.0, 2.0


def slab_rhs(t, y):
    s, v = y[:n], y[n:]
    rec = k_slab * c_i * c_v * (s * v - 1)
    entry = injection - loss_velocity * c_i * (s[0] - 1)
    flux_i = np.concatenate(([entry], -D_i * c_i * np.diff(s) / dx, [0]))
    flux_v = np.concatenate(([0], -D_v * c_v * np.diff(v) / dx, [0]))
    return np.concatenate(((-np.diff(flux_i) / dx - rec) / c_i,
                           (-np.diff(flux_v) / dx - rec) / c_v))


slab = solve_ivp(slab_rhs, (0, 60), np.ones(2 * n), method="BDF",
                 rtol=1e-8, atol=1e-10)
assert slab.success
s_slab, v_slab = slab.y[:n], slab.y[n:]
s_expected = 1 + injection / (loss_velocity * c_i)
assert np.allclose(s_slab[:, -1], s_expected, rtol=1e-4)
assert np.allclose(v_slab[:, -1], 1 / s_expected, rtol=1e-4)
min_product = (s_slab * v_slab).min()
assert min_product > 1 - 1e-5
# lower bound on the ratio holds during this transient, where D_v < D_i;
# vacancies faster than interstitials can make s*v < 1 and break it
assert ratio(0.1, s_slab, v_slab).min() > 2 * np.sqrt(0.1 * 0.9) - 1e-4

# ---- Example inputs (cm, s, K unless named otherwise) ----
temp_C = 1100.0
kT = constants.k * (temp_C + constants.zero_Celsius) / constants.e
time = 30 * 60.0
s_ox = 3.0
f_B, f_As, f_Sb = 0.95, 0.40, 0.02
D_B, D_Sb = 1.5e-13, 1.0e-14
width0_nm, depth_um = 50.0, 2.0
CI, CV, DI, DV = 1e13, 1e13, 1e-5, 5e-6
capture_radius = 0.5e-7
oxide_nm, wafer_um = 80.0, 500.0
N_oxide, N_si = 2.2e22, 5.0e22
doping, n_i = 1e18, 1e19
migration_nm = 5.0

# ---- Sign, minimum and bound ----
v_ox = 1 / s_ox
R_B, R_As, R_Sb = (ratio(f, s_ox, v_ox) for f in (f_B, f_As, f_Sb))
f_threshold = 1 / (1 + s_ox)
f_root = brentq(lambda f: ratio(f, s_ox, 1 / s_ox) - 1, 0, 1)
assert abs(f_root - f_threshold) < 1e-9
s_best = np.sqrt((1 - f_Sb) / f_Sb)
R_min = 2 * np.sqrt(f_Sb * (1 - f_Sb))
search = minimize_scalar(lambda s: ratio(f_Sb, s, 1 / s),
                         bounds=(1, 50), method="bounded")
assert abs(search.x / s_best - 1) < 1e-3
assert abs(search.fun / R_min - 1) < 1e-6
f_bound = (1 - np.sqrt(1 - R_Sb**2)) / 2
s_scan = np.geomspace(1, 1000, 20001)
assert ratio(1.01 * f_bound, s_scan, 1 / s_scan).min() > R_Sb
assert ratio(0.99 * f_bound, s_scan, 1 / s_scan).min() < R_Sb
assert R_B > 1 > R_Sb


def width(D):
    return np.sqrt(width0_nm**2 + 2 * D * time * 1e14)


# ---- Recombination rate and delay ----
k_rec = 4 * np.pi * capture_radius * (DI + DV)
resistance = quad(lambda r: 1 / (4 * np.pi * (DI + DV) * r**2),
                  capture_radius, np.inf)[0] if False else quad(
    lambda u: capture_radius / (4 * np.pi * (DI + DV)
                                * capture_radius**2 * (1 + u)**2),
    0, np.inf)[0]
assert abs(k_rec * resistance - 1) < 1e-6
tau = 1 / (k_rec * CI * s_ox)
decay = solve_ivp(lambda t, v: -k_rec * CI * (s_ox * v - 1), (0, tau),
                  [1.0], rtol=1e-9, atol=1e-11)
assert abs((decay.y[0, -1] - v_ox) / (1 - v_ox) - np.exp(-1)) < 1e-6
barrier = kT * np.log(0.1 * time / tau)

# ---- Interface acting as a perfect vacancy source, lengths in um ----
kappa0_sq = k_rec * CI / DV * 1e-8
kappa = np.sqrt(kappa0_sq * s_ox)
transport_ratio = DV * CV / (DI * CI)


def source_profile(r):
    def rhs(x, y):
        rec = kappa0_sq * (y[2] * y[0] - 1)
        return np.vstack((y[1], rec, y[3], r * rec))

    def edges(a, b):
        return np.array([a[0] - 1, b[1], a[2] - s_ox, b[3]])

    x = np.linspace(0, 20, 201)
    tail = (1 - v_ox) * np.exp(-kappa * x)
    guess = np.vstack((v_ox + tail, -kappa * tail,
                       s_ox * np.ones_like(x), np.zeros_like(x)))
    result = solve_bvp(rhs, edges, x, guess, tol=1e-7, max_nodes=20000)
    assert result.success
    return result.sol


v_formula = v_ox + (1 - v_ox) * np.exp(-kappa * depth_um)
assert abs(source_profile(0.0)(depth_um)[0] - v_formula) < 1e-5
coupled = source_profile(transport_ratio)
v_src, _, s_src, _ = coupled(depth_um)
assert abs((s_ox - s_src) - transport_ratio * (1 - v_src)) < 1e-4
R_B_src, R_Sb_src = ratio(f_B, s_src, v_src), ratio(f_Sb, s_src, v_src)
assert R_B_src > 1 > R_Sb_src

# ---- Other neglected effects ----
# closed wafer: surfaces supply no vacancies, back absorbs no interstitials;
# a vacancy-supplying or absorbing surface raises the interstitial demand
fill_time = (wafer_um * 1e-4)**2 / DI
stored = ((s_ox - 1) * CI + (1 - v_ox) * CV) * wafer_um * 1e-4
oxidized = N_oxide * oxide_nm * 1e-7
consumed_nm = oxide_nm * N_oxide / N_si
carrier_ratio = doping / (2 * n_i) + np.sqrt(1 + (doping / (2 * n_i))**2)

print(f"test: variance, kinetics / weighted sum = "
      f"{variance_kinetic / variance_law:.5f}")
print(f"test: largest relative error of D(k) = {dispersion_error:.1e}")
print(f"test: zero-flux spread of D*C_A = {product_spread:.1e}")
print(f"test: zero-flux max/min of C_A = {dopant_contrast:.3f}")
print(f"test: slab final s = {s_slab[-1, -1]:.4f}, "
      f"v = {v_slab[-1, -1]:.4f}")
print(f"test: slab smallest s*v in transient = {min_product:.6f}")
print(f"input: temperature = {temp_C:.0f} C, kT = {kT:.4f} eV")
print(f"input: oxidation time = {time / 60:.0f} min")
print(f"input: supersaturation s = {s_ox:.1f}")
print(f"input: f boron, arsenic, antimony = {f_B}, {f_As}, {f_Sb}")
print(f"input: inert D boron = {D_B:.1e} cm2/s")
print(f"input: inert D antimony = {D_Sb:.1e} cm2/s")
print(f"input: initial layer width (std dev) = {width0_nm:.0f} nm")
print(f"input: layer depth = {depth_um:.1f} um")
print(f"input: C_I*, C_V* = {CI:.0e}, {CV:.0e} cm^-3")
print(f"input: D_I, D_V = {DI:.0e}, {DV:.0e} cm2/s")
print(f"input: capture radius = {capture_radius * 1e7:.1f} nm")
print(f"input: oxide = {oxide_nm:.0f} nm, wafer = {wafer_um:.0f} um")
print(f"input: SiO2 units, Si atoms = {N_oxide:.1e}, {N_si:.1e} cm^-3")
print(f"input: peak doping, n_i = {doping:.0e}, {n_i:.0e} cm^-3")
print(f"input: migration length = {migration_nm:.0f} nm")
print(f"vacancy ratio v = 1/s = {v_ox:.4f}")
print(f"D/Dstar boron = {R_B:.4f}")
print(f"D/Dstar arsenic = {R_As:.4f}")
print(f"D/Dstar antimony = {R_Sb:.4f}")
print(f"D oxidizing boron = {R_B * D_B:.3e} cm2/s")
print(f"D oxidizing antimony = {R_Sb * D_Sb:.3e} cm2/s")
print(f"antimony ratio if vacancies stayed at v=1 = "
      f"{ratio(f_Sb, s_ox, 1):.4f}")
print(f"retardation threshold f = {f_threshold:.4f}")
print(f"antimony minimum ratio = {R_min:.4f} at s = {s_best:.3f}")
print(f"upper bound on f from antimony ratio = {f_bound:.4f}")
print(f"boron width inert, oxidizing = {width(D_B):.1f}, "
      f"{width(R_B * D_B):.1f} nm")
print(f"antimony width inert, oxidizing = {width(D_Sb):.1f}, "
      f"{width(R_Sb * D_Sb):.1f} nm")
print(f"recombination coefficient = {k_rec:.3e} cm3/s")
print(f"recombination time = {tau * 1e3:.3f} ms")
print(f"barrier making that 1/10 of run, unit prefactor = {barrier:.2f} eV")
print(f"vacancy decay length 1/kappa = {1 / kappa:.3f} um")
print(f"transport ratio r = {transport_ratio:.2f}")
print(f"vacancy source, uniform s: v at layer = {v_formula:.4f}")
print(f"vacancy source, coupled: s, v at layer = "
      f"{s_src:.4f}, {v_src:.4f}")
print(f"vacancy source, coupled: boron ratio = {R_B_src:.4f}")
print(f"vacancy source, coupled: antimony ratio = {R_Sb_src:.4f}")
print(f"wafer filling time L^2/D_I = {fill_time:.0f} s, "
      f"share of run = {fill_time / time:.3f}")
print(f"net interstitials to fill closed wafer = {stored:.3e} cm^-2")
print(f"silicon atoms oxidized = {oxidized:.3e} cm^-2")
print(f"fraction that must enter closed wafer = {stored / oxidized:.2e}")
print(f"silicon consumed = {consumed_nm:.1f} nm, share of depth = "
      f"{consumed_nm / (depth_um * 1e3):.4f}")
print(f"majority carriers / n_i at peak = {carrier_ratio:.4f}")
print(f"(migration length / initial width)^2 = "
      f"{(migration_nm / width0_nm)**2:.4f}")
print("done: every assertion held")
```

Output:

```
test: variance, kinetics / weighted sum = 0.99993
test: largest relative error of D(k) = 1.6e-05
test: zero-flux spread of D*C_A = 7.0e-04
test: zero-flux max/min of C_A = 2.599
test: slab final s = 3.0000, v = 0.3333
test: slab smallest s*v in transient = 1.000000
input: temperature = 1100 C, kT = 0.1183 eV
input: oxidation time = 30 min
input: supersaturation s = 3.0
input: f boron, arsenic, antimony = 0.95, 0.4, 0.02
input: inert D boron = 1.5e-13 cm2/s
input: inert D antimony = 1.0e-14 cm2/s
input: initial layer width (std dev) = 50 nm
input: layer depth = 2.0 um
input: C_I*, C_V* = 1e+13, 1e+13 cm^-3
input: D_I, D_V = 1e-05, 5e-06 cm2/s
input: capture radius = 0.5 nm
input: oxide = 80 nm, wafer = 500 um
input: SiO2 units, Si atoms = 2.2e+22, 5.0e+22 cm^-3
input: peak doping, n_i = 1e+18, 1e+19 cm^-3
input: migration length = 5 nm
vacancy ratio v = 1/s = 0.3333
D/Dstar boron = 2.8667
D/Dstar arsenic = 1.4000
D/Dstar antimony = 0.3867
D oxidizing boron = 4.300e-13 cm2/s
D oxidizing antimony = 3.867e-15 cm2/s
antimony ratio if vacancies stayed at v=1 = 1.0400
retardation threshold f = 0.2500
antimony minimum ratio = 0.2800 at s = 7.000
upper bound on f from antimony ratio = 0.0389
boron width inert, oxidizing = 237.7, 396.6 nm
antimony width inert, oxidizing = 78.1, 62.4 nm
recombination coefficient = 9.425e-12 cm3/s
recombination time = 3.537 ms
barrier making that 1/10 of run, unit prefactor = 1.28 eV
vacancy decay length 1/kappa = 1.330 um
transport ratio r = 0.50
vacancy source, uniform s: v at layer = 0.4815
vacancy source, coupled: s, v at layer = 2.7562, 0.5125
vacancy source, coupled: boron ratio = 2.6441
vacancy source, coupled: antimony ratio = 0.5574
wafer filling time L^2/D_I = 250 s, share of run = 0.139
net interstitials to fill closed wafer = 1.333e+12 cm^-2
silicon atoms oxidized = 1.760e+17 cm^-2
fraction that must enter closed wafer = 7.58e-06
silicon consumed = 35.2 nm, share of depth = 0.0176
majority carriers / n_i at peak = 1.0512
(migration length / initial width)^2 = 0.0100
done: every assertion held
```
